**Diffuse surface scattering for a cylindrical Fermi surface**

For a film of thickness $d$ and bulk mean free path $\lambda$, the program tests the leading relative resistivity increase $4\lambda/(3\pi d)$, with the cylinder axis in the film plane and perpendicular to the current. It solves the Boltzmann equation directly on a grid of angles and depths, keeping density relaxation and particle-conserving walls, and asserts agreement with the derived angular integral at $d/\lambda=1$ and with the leading conductivity loss at $d/\lambda=5$. It also asserts that the density change and the diffusely re-emitted disturbance vanish, that the surface current density in the thicker film is close to half the bulk value, and that a specular fraction of 0.5 halves the loss. Further assertions cover the bound on the exponential remainder, the second-order resistivity term, the spherical coefficient $3/8$, the product of bulk resistivity and mean free path, and the sixfold direction average. For rough PdCoO$_2$-like inputs the output gives $\lambda=54.3$ nm and, at $d=500$ nm, a leading increase of 4.6% against 4.8% from the full integral. At $d=50$ nm these become 46% and 58%, which shows the leading law failing when $d$ is comparable to $\lambda$. The output also sizes the effects of a hexagonal cross-section, grain boundaries, thermal smearing, axial warping, size quantization and a higher temperature of use.

## Numerical check

```python
# Result under test: for a film of thickness d with diffuse surfaces and a
# cylindrical Fermi surface (axis in the film plane, perpendicular to current),
#     rho/rho0 - 1 = 4*lambda/(3*pi*d) + higher orders in lambda/d.
# x: current, y: cylinder axis, z: film normal; velocity = vF*(cos phi,0,sin phi).
# lambda = vF*tau: bulk mean free path; kappa = d/lambda;
# p: specular fraction at each surface; rho0: bulk resistivity along x.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.constants import h, hbar, e, m_e, k as k_B

coefficient = 4 / (3 * np.pi)


def film_conductivity(kappa):
    """Film/bulk conductivity from the derived angular integral."""
    def integrand(phi):
        s = np.sin(phi)
        return np.cos(phi)**2 * s * (-np.expm1(-kappa / s))
    value = quad(integrand, 0, np.pi / 2, epsabs=1e-12, epsrel=1e-11)[0]
    return 1 - 4 * value / (np.pi * kappa)


def solve_boltzmann(kappa, p, n_angles=40, n_cells=60):
    """Direct solution with density relaxation and flux-conserving walls."""
    phi = 2 * np.pi * (np.arange(n_angles) + 0.5) / n_angles
    s, c = np.sin(phi), np.cos(phi)
    step = kappa / n_cells
    size = n_angles * (n_cells + 1)
    matrix, source = np.zeros((size, size)), np.zeros(size)
    relax = np.eye(n_angles) - np.ones((n_angles, n_angles)) / n_angles
    for i in range(n_cells):
        here = slice(i * n_angles, (i + 1) * n_angles)
        after = slice((i + 1) * n_angles, (i + 2) * n_angles)
        matrix[here, here] = -np.diag(s) / step + relax / 2
        matrix[here, after] = np.diag(s) / step + relax / 2
        source[here] = c
    for j in range(n_angles):
        row = n_cells * n_angles + j
        start = 0 if s[j] > 0 else n_cells * n_angles
        arriving = np.where(s * s[j] < 0)[0]
        flux = np.abs(s[arriving])
        matrix[row, start + j] = 1
        matrix[row, start + n_angles - 1 - j] -= p
        matrix[row, start + arriving] -= (1 - p) * flux / flux.sum()
    # A uniform density is undetermined, and one balance equation is redundant.
    # Replace that equation by zero density change in the first cell.
    matrix[0, :] = 0
    matrix[0, :2 * n_angles] = 1
    source[0] = 0
    g = np.linalg.solve(matrix, source).reshape(n_cells + 1, n_angles)
    cells = (g[1:] + g[:-1]) / 2
    conductivity = 2 * np.mean(cells * c)
    density = np.max(np.abs(cells.mean(axis=1)))
    emitted = np.max(np.abs(g[0, s > 0]))
    surface_current = 2 * np.mean(g[0] * c)
    return conductivity, density, emitted, surface_current


# Exact angular integral and independent transport solutions.
angle = sp.symbols('angle', real=True)
third = sp.integrate(sp.cos(angle)**2 * sp.sin(angle), (angle, 0, sp.pi / 2))
assert sp.simplify(4 * third / sp.pi - sp.Rational(4, 3) / sp.pi) == 0
thin = solve_boltzmann(1.0, 0.0)
thick = solve_boltzmann(5.0, 0.0)
partly_specular = solve_boltzmann(5.0, 0.5)
# Tolerances cover the finite angular mesh and exponentially small terms.
assert abs(thin[0] - film_conductivity(1.0)) < 0.004
assert abs((1 - thick[0]) * 5 / coefficient - 1) < 0.01
assert max(thick[1], thick[2], thin[1], thin[2]) < 1e-9
assert abs(thick[3] - 0.5) < 0.005
specular_factor = (1 - partly_specular[0]) / (1 - thick[0])
assert abs(specular_factor - 0.5) < 0.01

# Exponential remainder and thick-film expansion.
for kappa in (1.0, 2.0, 4.0):
    remainder = film_conductivity(kappa) - (1 - coefficient / kappa)
    assert 0 < remainder < coefficient * np.exp(-kappa) / kappa
large = 1000.0
scaled_increase = large * (1 / film_conductivity(large) - 1)
assert abs(scaled_increase - coefficient) < 2 * coefficient**2 / large
second_order = large * (scaled_increase - coefficient)
assert abs(second_order / coefficient**2 - 1) < 0.002
sphere = quad(lambda u: 1.5 * (1 - u*u) * u, 0, 1)[0]
assert abs(sphere - 3 / 8) < 1e-12

# Rough model inputs in the regime of PdCoO2 near room temperature.
kF, spacing, rho0 = 9.5e9, 0.6e-9, 3e-8
mass, temperature, thickness = 1.5 * m_e, 300.0, 500e-9
rho_lambda = h * spacing / (e**2 * kF)
mfp = rho_lambda / rho0
density = kF**2 / (2 * np.pi * spacing)
vF = hbar * kF / mass
tau = mfp / vF
EF = hbar**2 * kF**2 / (2 * mass)
thermal_energy = k_B * temperature

# Thermal k-space sum checks rho0*lambda and sizes thermal smearing.
k_values = np.linspace(kF * np.sqrt(1 - 30 * thermal_energy / EF),
                       kF * np.sqrt(1 + 30 * thermal_energy / EF), 801)
angles = 2 * np.pi * (np.arange(2000) + 0.5) / 2000
energy = hbar**2 * k_values**2 / (2 * mass)
window = 1 / (4 * thermal_energy
              * np.cosh((energy - EF) / (2 * thermal_energy))**2)
dk, dangle = k_values[1] - k_values[0], 2 * np.pi / len(angles)
weight = (2 * k_values * window * dk * dangle
          / ((2 * np.pi)**2 * spacing))[:, None]
speed = (hbar * k_values / mass)[:, None]
vx2 = (speed * np.cos(angles))**2
sigma_sum = e**2 * tau * np.sum(weight * vx2)
assert abs(sigma_sum * rho0 - 1) < 1e-6
thermal_coefficient = (np.sum(weight * vx2 * np.abs(speed * np.sin(angles)))
                       / (np.sum(weight * vx2) * vF))
thermal_shift = thermal_coefficient / coefficient - 1
assert abs(thermal_shift) < 0.001

# Sixfold velocity directions: explicit sums against the closed form.
alphas = np.linspace(0, np.pi / 6, 301)
directions = alphas[:, None] + np.arange(6) * np.pi / 3
sixfold = np.mean(2 * np.sin(directions)**2 * np.abs(np.cos(directions)), axis=1)
closed = (2 * np.cos(alphas) + np.cos(3 * alphas)) / 6
assert np.max(np.abs(sixfold - closed)) < 1e-12
assert np.all(np.diff(sixfold) < 0)
assert abs(sixfold[0] - 0.5) < 1e-12
assert abs(sixfold[-1] - np.sqrt(3) / 6) < 1e-12
hexagon_perimeter = 6 * np.sqrt(2 / (3 * np.sqrt(3)))
perimeter_ratio = hexagon_perimeter / (2 * np.sqrt(np.pi))

# Other neglected effects, with explicitly assumed rough parameters.
reflection, grain_size = 0.2, thickness
grain_strength = mfp * reflection / (grain_size * (1 - reflection))
grain_sigma = (4 / np.pi) * quad(
    lambda a: np.cos(a)**3 / (np.cos(a) + grain_strength), 0, np.pi / 2)[0]
grain_increase = 1 / grain_sigma - 1
anisotropy = 300.0
warp = 2 / (np.sqrt(anisotropy) * kF * spacing)
warp_shift = quad(lambda a: (1 + warp * np.cos(a))**1.5, 0, np.pi)[0] / np.pi - 1
hot_temperature = 378.0
hot_mfp = mfp * temperature / hot_temperature
leading = coefficient * mfp / thickness
full = 1 / film_conductivity(thickness / mfp) - 1
hot_leading = coefficient * hot_mfp / thickness

print(f"Cylinder coefficient 4/(3 pi): {coefficient:.6f}")
print(f"Spherical coefficient: {sphere:.6f}")
print(f"Direct solution, kappa=5, deficit*kappa: {(1-thick[0])*5:.5f}")
print(f"Direct solution, kappa=1, sigma/sigma0: {thin[0]:.5f}")
print(f"Integral, kappa=1, sigma/sigma0: {film_conductivity(1.0):.5f}")
print(f"Surface/bulk current density, kappa=5: {thick[3]:.4f}")
print(f"Deficit factor for specular fraction 0.5: {specular_factor:.4f}")
print(f"Input kF: {kF*1e-9:.2f} nm^-1")
print(f"Input layer spacing: {spacing*1e9:.2f} nm")
print(f"Input bulk resistivity: {rho0*1e8:.2f} uOhm cm")
print(f"Input effective mass: {mass/m_e:.2f} electron masses")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input film thickness: {thickness*1e9:.0f} nm")
print(f"Carrier density: {density*1e-27:.3f} nm^-3")
print(f"rho0*lambda: {rho_lambda*1e17:.3f} uOhm cm nm")
print(f"Mean free path: {mfp*1e9:.3f} nm")
print(f"kappa: {thickness/mfp:.4f}")
print(f"Leading resistivity increase: {100*leading:.3f} %")
print(f"Full model resistivity increase: {100*full:.3f} %")
print(f"Leading absolute increase: {rho0*leading*1e8:.4f} uOhm cm")
print(f"Full model film resistivity: {rho0*(1+full)*1e8:.4f} uOhm cm")
for size_nm in (50, 100, 200, 500, 1000):
    ratio = size_nm * 1e-9 / mfp
    first = coefficient / ratio
    inverted = 1 / (1 - first) - 1
    complete = 1 / film_conductivity(ratio) - 1
    print(f"d={size_nm} nm: leading {100*first:.3f} %, "
          f"inverted {100*inverted:.3f} %, full {100*complete:.3f} %")
print(f"Sixfold coefficient range: {sixfold[-1]:.5f} to {sixfold[0]:.5f}")
print(f"Sixfold leading increase, same lambda: "
      f"{100*sixfold[-1]*mfp/thickness:.3f} to "
      f"{100*sixfold[0]*mfp/thickness:.3f} %")
print(f"Equal-area hexagon/circle perimeter: {perimeter_ratio:.4f}")
print(f"Assumed Mayadas-Shatzkes grain parameter (not a reflection probability): {reflection:.2f}")
print(f"Assumed grain size: {grain_size*1e9:.0f} nm")
print(f"Grain strength A: {grain_strength:.5f}")
print(f"Grain-boundary resistivity increase: {100*grain_increase:.3f} %")
print(f"Fermi energy: {EF/e:.4f} eV")
print(f"Thermal energy/Fermi energy: {thermal_energy/EF:.5f}")
print(f"Thermal shift of coefficient: {100*thermal_shift:.4f} %")
print(f"Assumed axial/in-plane resistivity ratio: {anisotropy:.0f}")
print(f"Warping shift of coefficient: {100*warp_shift:.5f} %")
print(f"Transverse subbands kF*d/pi: {kF*thickness/np.pi:.0f}")
print(f"Inverse subband count: {100*np.pi/(kF*thickness):.4f} %")
print(f"Hot-use temperature: {hot_temperature:.0f} K")
print(f"Mean free path at hot use: {hot_mfp*1e9:.3f} nm")
print(f"Leading increase at hot use: {100*hot_leading:.3f} %")
print("all assertions hold")
```

Output:

```
Cylinder coefficient 4/(3 pi): 0.424413
Spherical coefficient: 0.375000
Direct solution, kappa=5, deficit*kappa: 0.42528
Direct solution, kappa=1, sigma/sigma0: 0.65201
Integral, kappa=1, sigma/sigma0: 0.65333
Surface/bulk current density, kappa=5: 0.4997
Deficit factor for specular fraction 0.5: 0.5003
Input kF: 9.50 nm^-1
Input layer spacing: 0.60 nm
Input bulk resistivity: 3.00 uOhm cm
Input effective mass: 1.50 electron masses
Input temperature: 300 K
Input film thickness: 500 nm
Carrier density: 23.940 nm^-3
rho0*lambda: 163.028 uOhm cm nm
Mean free path: 54.343 nm
kappa: 9.2009
Leading resistivity increase: 4.613 %
Full model resistivity increase: 4.836 %
Leading absolute increase: 0.1384 uOhm cm
Full model film resistivity: 3.1451 uOhm cm
d=50 nm: leading 46.128 %, inverted 85.624 %, full 57.752 %
d=100 nm: leading 23.064 %, inverted 29.978 %, full 27.831 %
d=200 nm: leading 11.532 %, inverted 13.035 %, full 12.958 %
d=500 nm: leading 4.613 %, inverted 4.836 %, full 4.836 %
d=1000 nm: leading 2.306 %, inverted 2.361 %, full 2.361 %
Sixfold coefficient range: 0.28868 to 0.50000
Sixfold leading increase, same lambda: 3.137 to 5.434 %
Equal-area hexagon/circle perimeter: 1.0501
Assumed Mayadas-Shatzkes grain parameter (not a reflection probability): 0.20
Assumed grain size: 500 nm
Grain strength A: 0.02717
Grain-boundary resistivity increase: 3.437 %
Fermi energy: 2.2923 eV
Thermal energy/Fermi energy: 0.01128
Thermal shift of coefficient: 0.0158 %
Assumed axial/in-plane resistivity ratio: 300
Warping shift of coefficient: 0.00769 %
Transverse subbands kF*d/pi: 1512
Inverse subband count: 0.0661 %
Hot-use temperature: 378 K
Mean free path at hot use: 43.129 nm
Leading increase at hot use: 3.661 %
all assertions hold
```
